# The Gärtner–Ellis theorem and what a kink leaves undetermined

## Premises and conventions

I take a family of real random variables $A_t$, labelled by an observation time $t$. For counting, $A_t=N_t/t$, with $N_t$ the number of events, so the conjugate variable $s$ is a pure number. I define

$$\Lambda_t(s)=\frac1t\ln\left\langle e^{stA_t}\right\rangle$$

and keep three premises apart.

- **P1.** The limit $\lambda(s)=\lim_{t\to\infty}\Lambda_t(s)$ exists and is finite on an open interval $D$ containing $0$.
- **P2.** $\lambda$ is differentiable on $D$.
- **P3.** $\lambda$ is steep: $|\lambda'(s)|\to\infty$ at each finite end of $D$. For $D=\mathbb R$ this imposes nothing.

Hölder's inequality makes each $\Lambda_t$ convex, so $\lambda$ is convex, with $\lambda(0)=0$. Its Legendre–Fenchel transform is

$$\lambda^*(a)=\sup_{s\in D}\,[sa-\lambda(s)].$$

I describe fluctuations through the probability of a window, $p_t(a,\delta)=P(|A_t-a|<\delta)$, and set

$$\underline I(a)=-\lim_{\delta\to0}\limsup_{t\to\infty}\frac{\ln p_t}{t},\qquad \overline I(a)=-\lim_{\delta\to0}\liminf_{t\to\infty}\frac{\ln p_t}{t}.$$

The limits in $\delta$ exist in $[0,\infty]$ because $p_t$ is monotonic in $\delta$, and $\underline I\le\overline I$. Where the two agree I call their common value the rate function $I(a)$. My aim is to prove that P1–P3 give $I=\lambda^*$, and then to find what survives without P2.

## Step 1: an upper bound on the probability

Inside the window, $e^{stA_t}\ge e^{t(sa-|s|\delta)}$. Dropping the rest of the average gives

$$p_t(a,\delta)\le\exp\{-t[sa-|s|\delta-\Lambda_t(s)]\}.$$

I let $t\to\infty$, then $\delta\to0$, and take the supremum over $s\in D$:

$$\underline I(a)\ge\lambda^*(a).\tag{1}$$

This used P1 alone.

## Step 2: a lower bound by tilting

Suppose that $\lambda$ is differentiable at some $s\in D$, and put $a=\lambda'(s)$. I introduce the normalised, tilted law

$$dP_s=e^{t[sA_t-\Lambda_t(s)]}\,dP.$$

Under it, the average of $e^{\pm htA_t}$ is $e^{t[\Lambda_t(s\pm h)-\Lambda_t(s)]}$. For $h>0$ with $s\pm h\in D$, Markov's inequality therefore bounds the two tails:

$$P_s\big(\pm(A_t-a)\ge\delta\big)\le\exp\{-t[h(\delta\pm a)-\Lambda_t(s\pm h)+\Lambda_t(s)]\}.\tag{2}$$

As $t\to\infty$, each square bracket tends to $h\delta+o(h)$, because the terms $\pm ha$ cancel against the derivative. For a small fixed $h$ this is positive. Both tails vanish, and the tilted probability of the window tends to 1.

Undoing the tilt inside the window gives

$$p_t(a,\delta)\ge e^{-t[sa+|s|\delta-\Lambda_t(s)]}\,P_s(|A_t-a|<\delta),$$

so $\overline I(a)\le sa-\lambda(s)\le\lambda^*(a)$. Together with (1),

$$I(a)=\lambda^*(a)=sa-\lambda(s)\qquad\text{at }a=\lambda'(s).\tag{3}$$

## Step 3: the remaining values of $a$

Under P2 the derivative of the convex function $\lambda$ is continuous and non-decreasing. Its values fill an interval, on which (3) holds. Let $b$ be the upper end of that interval. If $b=\infty$, nothing remains on that side. If $b$ is finite, P3 forces $D$ to extend to $+\infty$, and $\lambda(s)\le bs$ for $s>0$.

For $a>b$, I then have $sa-\lambda(s)\ge s(a-b)\to\infty$. Thus $\lambda^*(a)=\infty$, and (1) gives $I(a)=\infty$.

For $a=b$, any window around $b$ contains a smaller window around $\lambda'(s)$ once $s>0$ is large enough. By (3), that point has the rate

$$s\lambda'(s)-\lambda(s)\le sb-\lambda(s)\le\lambda^*(b).$$

Hence $\overline I(b)\le\lambda^*(b)$, and (1) gives equality. The lower end follows by replacing $A_t$ with $-A_t$. This proves the **Gärtner–Ellis theorem**: under P1–P3 the rate function exists for every real $a$, and

$$\boxed{I(a)=\sup_{s\in D}\,[sa-\lambda(s)]}\tag{4}$$

## Step 4: the converse

I now drop P2 and P3, keep P1, and assume that $I$ exists. Equation (1) gives $\lambda(s)\ge sa-I(a)$ for every $a$ and every $s\in D$.

For the reverse inequality, I choose any number $S>\sup_a[sa-I(a)]$. A window contributes at most $e^{t(sa+|s|\delta)}p_t(a,\delta)$ to $\langle e^{stA_t}\rangle$. Each $a$ therefore has a window whose contribution grows at an exponential rate no larger than $S$. Finitely many such windows cover a compact interval $[-L,L]$. The contributions from outside it obey

$$\left\langle e^{stA_t};\ \pm A_t>L\right\rangle\le e^{t[\Lambda_t(s\pm h)-hL]}.$$

Since $D$ is open, I can choose $h>0$ with both $\lambda(s\pm h)$ finite, and a large $L$ pushes these two rates below $S$. A finite sum grows at the largest rate among its terms, so $\lambda(s)\le S$. Lowering $S$ to the supremum gives **Varadhan's relation**:

$$\lambda(s)=\sup_a\,[sa-I(a)],\qquad s\in D.\tag{5}$$

From here on I take $D=\mathbb R$. Then $\lambda^*$ is the double transform of $I$. By the Fenchel–Moreau theorem it is the closed convex hull of $I$, the largest lower semicontinuous convex function that nowhere exceeds $I$.

## Step 5: a kink

Let $\lambda$ have a left slope $a_L$ and a right slope $a_R>a_L$ at $s_c$. For $a_L\le a\le a_R$, the concave function $sa-\lambda(s)$ does not decrease to the left of $s_c$ and does not increase to the right. Its maximum is at $s_c$, so

$$\lambda^*(a)=s_ca-\lambda(s_c),\qquad a_L\le a\le a_R.\tag{6}$$

The kink has become a straight segment of slope $s_c$.

Step 2 breaks down inside this segment. At $s=s_c$ the two brackets in (2) tend to $h(\delta+a-a_R)+o(h)$ and $h(\delta-a+a_L)+o(h)$. For $a_L<a<a_R$ and small $\delta$ and $h$, both are negative, so (2) no longer confines the tilted law to the window. No other tilt serves, since convexity excludes these slopes at every other $s$. I am left with the inequality $I\ge\lambda^*$. To show that $\lambda$ cannot settle the matter, I construct two counting problems with the same $\lambda$ and different $I$.

## Step 6: a blinking emitter

My model has an on state $+$ and an off state $-$. In them, photons are counted as Poisson processes with rates $r_\pm=\bar r\pm\Delta$, where $r_+>r_->0$. The state flips at a rate $k$ in either direction, independently of the counts, and starts in either state with probability $1/2$. The joint probabilities of state and count obey

$$\dot P_\pm(n)=r_\pm[P_\pm(n-1)-P_\pm(n)]+k[P_\mp(n)-P_\pm(n)],$$

with $P_\pm(-1)=0$. I multiply by $e^{sn}$, sum over $n$, and write $u=e^s-1$. The sums $G_\pm=\sum_ne^{sn}P_\pm(n)$ satisfy $\dot G=MG$, with

$$M=\begin{pmatrix}r_+u-k&k\\k&r_-u-k\end{pmatrix}.$$

The traceless part of $M$ squares to $\Omega^2$ times the unit matrix, where $\Omega=\sqrt{\Delta^2u^2+k^2}$. Exponentiating, with $G_\pm(0)=1/2$, I obtain

$$\langle e^{sN_t}\rangle=e^{(\bar ru-k)t}\left[\cosh\Omega t+\frac k\Omega\sinh\Omega t\right].$$

For $k=0$ the second term is absent. Since $k\le\Omega$, the bracket lies between $e^{\Omega t}/2$ and $e^{\Omega t}$. Thus $\Lambda_t$ differs by at most $(\ln2)/t$ from

$$\lambda_k(s)=\bar ru-k+\sqrt{\Delta^2u^2+k^2}.\tag{7}$$

**Fixed $k>0$.** This function is finite and differentiable on the whole real line, so (4) gives $I_k=\lambda_k^*$. Substituting $u=(k/\Delta)\sinh\theta$, with $u>-1$, turns (3) into

$$a=(1+u)(\bar r+\Delta\tanh\theta),\qquad I_k=a\ln(1+u)-\bar ru-k(\cosh\theta-1).\tag{8}$$

**Frozen emitter, $k=0$.** Equation (7) becomes

$$\lambda_0(s)=\bar ru+\Delta|u|=\max(r_+u,\ r_-u),$$

which has a kink at $s=0$ with slopes $r_-$ and $r_+$. A single Poisson process has $\lambda=r_\pm u$. Its supremum in (4) lies at $s=\ln(a/r_\pm)$, which gives

$$\phi_\pm(a)=a\ln\frac a{r_\pm}-a+r_\pm.$$

For $a<r_-$ or $a>r_+$, the corresponding maximiser lies on the matching branch of $\lambda_0$. Between them (6) applies, so

$$\lambda_0^*(a)=\begin{cases}\phi_-(a),&0\le a<r_-,\\0,&r_-\le a\le r_+,\\\phi_+(a),&a>r_+.\end{cases}\tag{9}$$

I can also find the rate function directly. The count distribution is the mean of two Poisson distributions, and the more slowly decaying one sets the rate in each window:

$$I_{\rm fr}(a)=\min[\phi_-(a),\phi_+(a)].\tag{10}$$

Each $\phi_\pm$ is strictly convex with its zero minimum at $r_\pm$. Hence $I_{\rm fr}>0$ for $r_-<a<r_+$, and **formula (4) fails there**. Since $\phi_--\phi_+=a\ln(r_+/r_-)-(r_+-r_-)$, the barrier between the two zeros peaks at

$$a_\times=\frac{r_+-r_-}{\ln(r_+/r_-)}.$$

**Switching on the scale of the observation.** Now I set $k=\kappa/t$ with a fixed $\kappa>0$. The bound on $\Lambda_t-\lambda_k$ shows that the limit is again $\lambda_0$. A single switch occurs with probability $\kappa e^{-\kappa}$, independent of $t$, and its time is uniformly distributed. The fraction $f$ of time spent on is then uniform on $[0,1]$.

Given $f$, the count is Poissonian, so $A_t$ has mean $r_-+2\Delta f$ and variance at most $r_+/t$. By Chebyshev's inequality, every window around a point of $[r_-,r_+]$ keeps a probability bounded away from zero as $t\to\infty$. Therefore $I=0$ on the whole segment. This family and the frozen emitter share $\lambda_0$ but have different rate functions, so a kinked $\lambda$ does not determine $I$ between its two slopes.

**Order of limits.** From $\Delta|u|\le\Omega\le\Delta|u|+k$ I get $\lambda_0-k\le\lambda_k\le\lambda_0$. The transform reverses inequalities, so

$$\lambda_0^*\le I_k\le\lambda_0^*+k.\tag{11}$$

Taking $t\to\infty$ first and $k\to0$ afterwards gives the convex hull (9). Taking $k\to0$ first gives the non-convex function (10).

## Numerical illustration

I represent a blinking CdSe nanocrystal by this emitter, with assumed count rates $r_+$ = 2000 s⁻¹ and $r_-$ = 200 s⁻¹ and an assumed slow switching rate $k$ = 1 s⁻¹. The results belong to the model. The barrier lies at $a_\times$ = 782 s⁻¹. I evaluate (9) and (10) directly, and find $I_k$ by solving the first equation of (8) for $\theta$.

| $a$ (s⁻¹) | Hull $\lambda_0^*$ (s⁻¹) | Frozen $I_{\rm fr}$ (s⁻¹) | Switching $I_k$ (s⁻¹) |
|---|---|---|---|
| 100 | 30.7 | 30.7 | 31.7 |
| 500 | 0 | 158 | 0.254 |
| 782 | 0 | 484 | 0.0645 |
| 1500 | 0 | 68.5 | 0.104 |
| 2500 | 57.9 | 57.9 | 58.9 |

In the first and last rows, $a$ is a slope of $\lambda_0$ at a differentiable point, and the frozen rate equals the hull, as (3) requires. In every row the switching rate function lies within $k$ of the hull, as (11) requires. At $a_\times$ the transform of the kinked $\lambda_0$ gives zero and the slowly switching emitter has a rate of 0.0645 s⁻¹, whereas the probability for the frozen emitter decays at 484 s⁻¹.